\section*{Lifshitz tail of a random binary chain and its absence in CPA}

\section*{Problem}

An alloy chain obeys
\begin{equation}
E\psi_n=(2t+\varepsilon_n)\psi_n-t(\psi_{n+1}+\psi_{n-1}),\qquad t>0 .
\label{eq:chain}
\end{equation}
Each site is independently of type A ($\varepsilon_n=0$, probability $p=1-x$) or of type B ($\varepsilon_n=\Delta>0$, probability $x$), with $0<x<1$. The term $2t$ puts the floor of the pure A chain at $E=0$. Let $N(E)$ be the number of states per site up to energy $E$.

(a) Estimate $\ln N(E)$ near the floor from rare pure A regions, in $d$ dimensions.

(b) In one dimension, find the constant in the exponent and prove that it holds for every $\Delta>0$.

(c) What does the single-site coherent-potential approximation (CPA) give in the same energy range?

(d) Evaluate the results for a disordered GaAs/AlGaAs superlattice with $x=0.4$.

\section*{Solution}

\subsection*{(a) The cheapest pure region}

A run of $L$ A sites between impenetrable walls has the ground state $\psi_n=\sin kn$. It must vanish at $n=L+1$, so
\begin{equation}
k=\frac{\pi}{L+1},\qquad E=2t(1-\cos k)\simeq tk^2 .
\end{equation}
A state at low energy $E$ therefore needs $L\simeq\pi\sqrt{t/E}$, and such a run has probability $p^L$. This suggests $\ln N\simeq-\pi|\ln p|\sqrt{t/E}$.

In $d$ dimensions the low-energy equation is $-t\nabla^2\psi=E\psi$. The probability of a pure region depends on its volume, and at given volume the ball has the lowest ground-state energy (the Faber--Krahn inequality). For radius $R$ that energy is $E=tj^2/R^2$, where $j$ is the first positive zero of the Bessel function $J_{d/2-1}$. With $\omega_d$ the volume of the unit ball, the number of sites is $\omega_dR^d=\omega_dj^d(t/E)^{d/2}$, so
\begin{equation}
\ln N\simeq-\frac{c_d}{E^{d/2}},\qquad c_d=|\ln p|\,\omega_d\,j^d\,t^{d/2}.
\label{eq:cd}
\end{equation}
For $d=1$, $\omega_1=2$ and $j=\pi/2$ return the factor $\pi$. For $d=2$ and $3$ the factor $\omega_dj^d$ is 18.17 and 129.9; fits to lattice discs and balls gave 18.18 and 130.6. For $d>1$ equation (\ref{eq:cd}) remains an estimate here, because large regions containing a few B sites have not been bounded.

\subsection*{(b) The constant in one dimension}

\textbf{Lower bound.} Raising $\Delta$ lowers no eigenvalue, by the variational principle. Hence $N(E)\ge N_\infty(E)$, the value for $\Delta\to\infty$, where the chain falls apart into separate A runs. Runs of length $L$, with a B site at each end, have density $x^2p^L$ per site. Level $j$ of such a run lies at or below $E$ if $j\pi/(L+1)\le k$, that is, if $L\ge m_j-1$ with $m_j=\lceil j\pi/k\rceil$. Summing the geometric series with $1-p=x$,
\begin{equation}
N_\infty=\sum_{j\ge1}x^2\sum_{L\ge m_j-1}p^L
=\sum_{j\ge1}x^2\,\frac{p^{m_j-1}}{x}
=\frac{x}{p}\sum_{j\ge1}p^{m_j}.
\label{eq:hard}
\end{equation}
Since $m_1\le\pi/k+1$, the first term alone gives $N\ge xp^{\pi/k}$.

\textbf{Phase form.} For the upper bound, take the solution that starts from $\psi_0=0$ and define a phase $\varphi_n$ by
\begin{equation}
\frac{\psi_{n+1}}{\psi_n}=\frac{\sin(\varphi_n+k)}{\sin\varphi_n}
=\cos k+\sin k\cot\varphi_n,\qquad \varphi_0=0 .
\label{eq:phase}
\end{equation}
Dividing (\ref{eq:chain}) by $-t\psi_n$ and using $2-E/t=2\cos k$ gives
\begin{equation}
\frac{\psi_{n+1}}{\psi_n}=2\cos k+\frac{\varepsilon_n}{t}-\frac{\psi_{n-1}}{\psi_n}.
\end{equation}
Write $\theta=\varphi_{n-1}+k$. Then $\psi_{n-1}/\psi_n=\sin(\theta-k)/\sin\theta=\cos k-\sin k\cot\theta$. Inserting this and comparing with (\ref{eq:phase}),
\begin{equation}
\cot\varphi_n=\cot\theta+\frac{\varepsilon_n}{t\sin k}.
\end{equation}
An A site thus advances the phase by $k$. A B site first advances it by $k$ and then pulls it back, without recrossing a multiple of $\pi$. By (\ref{eq:phase}), $\psi$ changes sign when an advance carries the phase through a multiple of $\pi$. By Sturm's theorem the number of sign changes equals the number of eigenvalues below $E$, so each crossing counts one state.

\textbf{Upper bound.} Define $\delta\in(0,\pi/2)$ by $\cot\delta=\Delta/(2t\sin k)$, and measure the phase from the last multiple of $\pi$ crossed. If a B site is met at $\theta<\pi-\delta$, then $\cot\theta>-\cot\delta$, and
\begin{equation}
\cot\varphi_n>-\cot\delta+2\cot\delta=\cot\delta,
\qquad\text{so}\qquad \varphi_n<\delta .
\end{equation}
Such a B site resets the phase. Between two successive crossings, consider the last reset and the $\ell$ A sites that follow it.
\begin{itemize}
\item If the run ends at a B site, that site has $\theta\ge\pi-\delta$. Hence $\delta+(\ell+1)k>\pi-\delta$, or $\ell>(\pi-2\delta)/k-1$.
\item If the next crossing occurs on an A site, then $\delta+\ell k>\pi$, which is a stronger condition.
\item If there was no reset, let $\ell$ count the A sites that follow the previous crossing (or the start of the chain), where the phase was below $k$. Whether the run ends at a B site or at the next crossing, $k+(\ell+1)k>\pi-\delta$, or $\ell>(\pi-\delta)/k-2$.
\end{itemize}
In every case $\ell\ge(\pi-2\delta)/k-2$. Moreover $\delta\le\tan\delta=2t\sin k/\Delta\le2tk/\Delta$, so $2\delta/k\le4t/\Delta$. Each state therefore owns a separate pure run of at least $\pi/k-2-4t/\Delta$ sites. The density of sites at which such a run can start is at most $p$ to that power. Together with the lower bound,
\begin{equation}
x\,p^{\pi/k}\le N(E)\le p^{\,\pi/k-2-4t/\Delta}.
\label{eq:bounds}
\end{equation}
Take the logarithm and multiply by $-\sqrt E$, where $\sqrt E=2\sqrt t\sin(k/2)$. As $k\to0$, $\sqrt E\,\pi/k\to\pi\sqrt t$, while the remaining terms vanish with $\sqrt E$. Hence
\begin{equation}
\lim_{E\to0}\bigl[-\sqrt E\,\ln N(E)\bigr]=c=\pi\sqrt t\,|\ln(1-x)| .
\label{eq:c}
\end{equation}
The strength $\Delta$ drops out of $c$. At fixed $x$ and weak $\Delta$, however, it sets where the two bounds on $\ln N$ agree to a small relative error: $\pi/k\gg4t/\Delta$, or $E\ll\pi^2\Delta^2/(16t)$. The law fixes the logarithm. The prefactor stays bounded but need not tend to a constant, since run lengths are integers and (\ref{eq:hard}) has steps.

\subsection*{(c) The CPA edge}

CPA replaces the alloy by a uniform medium of self-energy $\Sigma$ and demands that one real site in it scatter nothing on average:
\begin{equation}
p\,\frac{-\Sigma}{1+\Sigma F}+x\,\frac{\Delta-\Sigma}{1-(\Delta-\Sigma)F}=0 .
\end{equation}
Here $F$ is the diagonal Green function of the pure chain at energy $E-\Sigma$. Multiplying out and using $p+x=1$,
\begin{equation}
x\Delta-\Sigma+\Sigma(\Delta-\Sigma)F=0 .
\label{eq:cpa}
\end{equation}
Outside the spectrum put $E-\Sigma=-u$ with $u>0$. Then
\begin{equation}
F=-\int_{-\pi}^{\pi}\frac{dq}{2\pi}\,\frac{1}{u+2t-2t\cos q}=-\frac1S,
\qquad S=\sqrt{u(u+4t)} .
\end{equation}
Multiplying (\ref{eq:cpa}) by $-S$ gives $-\Sigma^2+(\Delta+S)\Sigma-x\Delta S=0$, with the root
\begin{equation}
\Sigma=\tfrac12(\Delta+S-D),\qquad
D=\sqrt{[S+(1-2x)\Delta]^2+4x(1-x)\Delta^2} .
\end{equation}
The minus sign is fixed by $\Sigma\to x\Delta$ as $S\to\infty$. As a function of $S$, $D$ is convex with slope between $-1$ and $1$, so $\Sigma$ is increasing and concave. Also $S(u)$ is increasing and concave, since $d^2S/du^2=-4t^2/S^3$. Therefore
\begin{equation}
E(u)=\Sigma(S(u))-u
\end{equation}
is concave and has a single maximum $E_c$. As $u$ falls from infinity, $E$ climbs from $-\infty$ to $E_c$ with $dE/du<0$. Adding $i\eta$ to $E$ on this branch gives $E-\Sigma$ the imaginary part $-\eta/(dE/du)>0$, as a retarded solution requires. As $\eta\to0$, $F$ is real, and CPA has no states below $E_c$.

The edge is positive. For small $u$, $D\simeq\Delta+(1-2x)S$, so $\Sigma\simeq xS\simeq2x\sqrt{tu}$ and
\begin{equation}
E(u)\simeq2x\sqrt{tu}-u>0\quad\text{for small enough }u .
\end{equation}
For $\Delta\to\infty$, $\Sigma=xS$. With $u+2t=2t\cosh y$ one has $E=2t(x\sinh y-\cosh y+1)$, which is largest at $\tanh y=x$:
\begin{equation}
E_c(\Delta\to\infty)=2t\bigl(1-\sqrt{1-x^2}\bigr).
\end{equation}
Concavity gives $\Sigma\le xS$, so a finite $\Delta$ has a lower edge than this.

On $0<E<E_c$ the true $N(E)$ is positive by (\ref{eq:bounds}), while CPA gives zero: the tail is missing altogether, not merely given a wrong exponent. The CPA condition averages one site in a uniform medium, and a run of $L$ equal sites, with its weight $p^L$, does not appear in it.

\subsection*{(d) A disordered superlattice}

Let the A and B sites be GaAs wells 5 nm and 3 nm wide, separated by 2 nm AlGaAs barriers. Here $x$ is the fraction of narrow wells, not the aluminium content of the barriers. Rough typical values are a barrier height of 250 meV and masses of 0.067 (well) and 0.092 (barrier) electron masses. An effective-mass calculation of the pure layer sequences puts the miniband floors at 54.0 meV (A) and 85.8 meV (B), so $\Delta=31.8$ meV. Matching the A miniband to $2t(1-\cos k)$ at a Bloch phase of 0.1 per period gives $t=8.615$ meV; the curvature exactly at the floor gives 8.609 meV, which leaves $c$ below unchanged to three digits. These values define a model chain; the digits quoted below describe that chain, not a real sample. Then
\begin{equation}
c=\pi\sqrt{8.615}\times0.5108=4.71\ \mathrm{meV}^{1/2}=0.149\ \mathrm{eV}^{1/2}.
\end{equation}
The CPA edge is $E_c=1.127$ meV, against $2(8.615)(1-\sqrt{0.84})=1.44$ meV for infinite $\Delta$. The table compares the chain with CPA; its first row is at $E_c$.

\begin{center}
\begin{tabular}{ccccc}
$\pi/k$ & $E$ (meV) & $N$ per site & $N/p^{\pi/k}$ & CPA \\
\hline
8.64 & 1.127 & $6.88\times10^{-3}$ & 0.57 & 0\\
10 & 0.843 & $4.06\times10^{-3}$ & 0.671 & 0\\
20 & 0.212 & $2.44\times10^{-5}$ & 0.667 & 0\\
40 & 0.0531 & $8.91\times10^{-10}$ & 0.667 & 0\\
80 & 0.0133 & $1.19\times10^{-18}$ & 0.667 & 0
\end{tabular}
\end{center}

The slope of $\ln N$ against $E^{-1/2}$ between $\pi/k=80$ and 160 gives $c=4.71$ meV$^{1/2}$, as (\ref{eq:c}) requires. Diagonalized random chains gave $N(E_c)=6.94\times10^{-3}$, within sampling error of the first row.

The ratio 0.667 is the hard-wall value $x/p$, although $\Delta$ is finite. The reason is the short reach of the wave function into B. At low energy it falls there by a factor $q$ per site, with $q+1/q=2+\Delta/t=5.69$, so $q=0.18$. A straight line through the last A amplitude and the first B amplitude reaches zero $q/(1-q)=0.22$ site beyond the hard wall. Two ends add 0.44 site to $L+1$. When $\pi/k$ is an integer, this is too little to let a run one site shorter hold the state. The argument assumes B surroundings; the table shows that random surroundings leave the hard-wall ratio unchanged to the digits given. At $\pi/k=10$ that ratio is 0.671, because the second term of (\ref{eq:hard}) adds $(x/p)p^{10}=0.004$. The constancy of the ratio holds only at integer $\pi/k$. Between $\pi/k=40$ and 41 it rises to about 0.83, falls to about 0.52 between 40.43 and 40.53, where runs with $L+1=40$ cease to hold the state, and then climbs back to 0.667.

\textbf{The real structure.} Ten A wells between B wells have their ground state 0.646 meV above the floor in the layer calculation and 0.645 meV in the chain. So close a match is not guaranteed, because the chain uses the same hopping $t$ for all pairs of wells. Longer runs in the layers return $c=4.71$ meV$^{1/2}$. The chain is poor away from the floor: the A miniband is 52 meV wide, not $4t=34$ meV, and the hopping between B wells is 17.8 meV. The value of $E_c$ therefore belongs to the chain and is a rough guide for the layers.

Free in-plane motion, taken with the well mass, turns each chain level into a step of height $2.8\times10^{10}$ per meV cm$^2$, so the areal density of states per period is this height times $N(E)$. The height includes spin. The weight of the wave function in the thin barriers raises the in-plane mass at the floor to 0.070 and the height to $2.9\times10^{10}$. At zero temperature, about $7\times10^7$ non-interacting electrons per cm$^2$ per period would fill the range up to $E_c$; this counts states and ignores the charge of the electrons, which is weighed below. A sample of 200 periods has on average 1.4 chain levels below $E_c$, so the deeper tail needs many such samples or much longer ones.

Several neglected effects are comparable with the whole window of 1.1 meV or exceed it. Making every A well one monolayer (about 0.28 nm) wider lowers the floor by about 3 meV. Random width errors of this size are a further disorder, with a floor and a tail of their own. A lifetime of 1 ps, a rough value, broadens levels by 0.66 meV. The thermal energy is 0.36 meV at 4.2 K but 6.6 meV at 77 K. A field of 0.19 kV/cm drops $E_c$ across the critical run of 8.6 periods. The electrons themselves exceed this, because they collect in the few rare runs. A ten-well run filled up to $E_c$ would hold about $1.4\times10^{10}$ per cm$^2$; with a dielectric constant of 12.9 that sheet gives 0.9 kV/cm on each side and a potential difference of nearly 3 meV between the centre and the edge of the run. The mean density, about $10^{14}$ cm$^{-3}$, is also far below the Mott density of about $10^{16}$ cm$^{-3}$, so donors inside the structure, with a binding energy of roughly 5 meV, would capture the electrons at low temperature. Seeing this tail would thus require at least low temperature, level lifetimes well above 1 ps, nearly flat bands, a filling far below the figure above, and well widths controlled to better than a monolayer. The remaining figures are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Well A, well B, barrier widths: 5.0, 3.0, 2.0 nm
Barrier height (rough): 250 meV
Well and barrier masses (rough): 0.067, 0.092 m_e
B fraction x: 0.4; |ln(1-x)|: 0.5108
Pure-A miniband floor, grid: 53.98 meV
Pure-A miniband floor, matching condition: 53.99 meV
Pure-B miniband floor: 85.75 meV
Hopping t: 8.615 meV; Delta: 31.78 meV
Delta/t: 3.688
Tail constant c, formula: 4.7103 meV^(1/2)
Tail constant c, formula: 0.14895 eV^(1/2)
Tail constant c, numerical N(E): 4.7105 meV^(1/2)
Tail constant c, layer-resolved runs: 4.7092 meV^(1/2)
pi/k=10: E=0.84330 meV, N=4.056e-03 per site, N/p^(pi/k)=0.671
pi/k=20: E=0.21213 meV, N=2.438e-05 per site, N/p^(pi/k)=0.667
pi/k=40: E=0.05311 meV, N=8.912e-10 per site, N/p^(pi/k)=0.667
pi/k=80: E=0.01328 meV, N=1.191e-18 per site, N/p^(pi/k)=0.667
pi/k=160: E=0.00332 meV, N=2.129e-36 per site, N/p^(pi/k)=0.667
CPA edge E_c: 1.1267 meV = 0.1308 t
CPA edge for infinite Delta: 1.4385 meV
Mean-potential edge x*Delta: 12.710 meV
CPA edge, square and cubic lattice: 0.520, 0.865 t
CPA DOS at 0.98 E_c, eta=1e-6 t, 1e-7 t: 1.19e-06, 1.19e-07 per meV
CPA DOS at 1.02 E_c, eta=1e-6 t, 1e-7 t: 7.92e-03, 7.92e-03 per meV
pi/k at E_c: 8.639 sites
True N(E_c), bracket: 0.00688 to 0.00688 per site
True N(E_c), diagonalized chains: 0.00694 per site
Bare estimate p^(pi/k) at E_c: 0.01212
Pure-chain N(E_c): 0.1157 per site
Ball constant d=2, formula and lattice: 18.168, 18.182
Ball constant d=3, formula and lattice: 129.88, 130.61
Ten-well run, layers and chain: 0.6463, 0.6454 meV
Mean states below E_c in 200 periods: 1.38
Energy with one mean state in 200 periods: 0.935 meV
In-plane density of states: 2.799e+10 per meV cm^2
Electron density filling the tail: 7.17e+07 per cm^2 per period
Pure-B hopping from floor curvature: 17.794 meV
Pure-A miniband width and 4t: 52.30, 34.46 meV
Floor shift, A wells 0.283 nm wider: -2.98 meV
Floor energy over band gap (rough 1500 meV): 3.6 percent
Thermal energy at 4.2 K and 77 K: 0.362, 6.64 meV
Lifetime broadening hbar/tau, tau=1 ps (rough): 0.658 meV
Field dropping E_c across the run pi/k: 0.186 kV/cm
\end{verbatim}
